Worked problem: gate capacitance of an InAlN/GaN HEMT at 77 K

To add electrons to the channel of a high-electron-mobility transistor (HEMT), the gate voltage has to do three things: change the field in the barrier, raise the bottom of the subband that holds the electrons, and raise the Fermi level relative to that bottom. This page derives the term that each contributes to the inverse gate capacitance and evaluates the three terms for a model InAlN/GaN structure.

PROBLEM

A square metal gate of side L = 100 µm lies on an InAlN barrier of thickness d = 5 nm, grown on GaN along the c axis. A two-dimensional electron gas of sheet density n forms on the GaN side of the interface. The temperature is T = 77 K, source and drain are grounded, and the gate is biased at V_G = −1 V.

The static dielectric constant of GaN parallel to c is ε_s/ε₀ = 10.4 (compiled value for 300 K, Ioffe Institute). We assume that it holds at 77 K as well. The following are assumed parameters of the model, so the numerical results belong to the model and not to a particular wafer:

• dielectric constant of the barrier, ε_b/ε₀ = 10
• electron effective mass in GaN, the same in all directions, m = 0.2 mₑ
• net positive polarisation charge at the interface, qσ per area, with σ = 2.5 × 10¹³ cm⁻²
• Schottky barrier height of the gate, φ_B = 1.5 V
• conduction band offset between barrier and GaN, ΔE_c = 1.0 eV

The model rests on four premises, which set the range of validity of everything below.

P1. The structure is treated as laterally uniform. The charges present are the gate charge, the fixed polarisation charges and the channel electrons; there are no dopants or traps. The field vanishes deep in the GaN.

P2. The electrons move in a triangular well. For the wave function the barrier is a hard wall, and the field in the well is taken as uniform and equal to its value on the GaN side of the interface.

P3. The electrons occupy the lowest subband alone. It is parabolic, has one valley and two spin states, and is filled according to Fermi–Dirac statistics.

P4. No current flows through the barrier, and the gate signal is slow enough for the channel to stay in equilibrium with source and drain.

Tasks:

(a) Show that the subband bottom lies at E₀ = γ n^(2/3), and find γ.
(b) Derive the relation between V_G and n, and find n at the given bias.
(c) Derive the small-signal gate capacitance per area, C.
(d) Evaluate C, the capacitance of the whole gate, and the barrier thickness that the parallel-plate formula would infer from C.
(e) Follow C from n = 5 × 10¹¹ cm⁻² to 1 × 10¹³ cm⁻², and test P3 against the second level of the same well.

SOLUTION

Conventions. The elementary charge q is positive, k is Boltzmann's constant, and ε_b and ε_s are absolute permittivities. The z axis points from the gate into the GaN, with the gate at z = −d and the interface at z = 0. Fields are z components. Energies are electron energies, measured from the GaN conduction band edge at the interface. In a field F the band edge therefore has the slope dE_c/dz = qF.

(a) The subband energy

Apply Gauss's law to a slab that reaches from just inside the GaN to a depth where the field has vanished. The slab contains the charge −qn per area, so the field at the interface is

    F_s = qn/ε_s.    (1)

By P2 the potential energy for z > 0 is qF_s z, and the envelope function obeys

    −(ħ²/2m) d²ψ/dz² + qF_s z ψ = Eψ,    ψ(0) = 0.

Introduce the length ℓ = [ħ²/(2mqF_s)]^(1/3), and write z = ℓξ and E = a qF_s ℓ. The equation becomes d²ψ/dξ² = (ξ − a)ψ. Its solution that decays at large ξ is the Airy function Ai(ξ − a). The wall requires Ai(−a) = 0, and the two smallest roots are a₀ = 2.338 and a₁ = 4.088. The levels are

    E_j = a_j (ħ²/2m)^(1/3) (qF_s)^(2/3).    (2)

Inserting (1) for the lowest level gives

    E₀ = γ n^(2/3),    γ = a₀ (ħ²/2m)^(1/3) (q²/ε_s)^(2/3).    (3)

The level rises with n because the field that confines the electrons is proportional to their own density. With ħ²/2m = 0.1905 eV nm² and q²/ε_s = 1.740 eV nm,

    γ = 2.338 × (0.1905 eV nm²)^(1/3) × (1.740 eV nm)^(2/3) = 1.95 eV nm^(4/3).

At the reference density n_r = 1 × 10¹² cm⁻² = 0.01 nm⁻², which we use below as a scale, this puts the subband bottom at 90.3 meV.

(b) Gate voltage and sheet density

First we need the Fermi level E_F as a function of n. A ring of in-plane wave numbers between κ and κ + dκ holds 2 × 2πκ dκ/(2π)² states per area, spin included, and spans the energy ħ²κ dκ/m. The ratio of the two is the density of states per area and energy, a constant:

    D = m/(πħ²) = 8.35 × 10¹³ eV⁻¹ cm⁻².

Integrating D times the Fermi function 1/{1 + exp[(E − E_F)/kT]} from E₀ to infinity gives

    n = DkT ln{1 + exp[(E_F − E₀)/kT]}.    (4)

Here kT = 6.64 meV and DkT = 5.54 × 10¹¹ cm⁻². Solving (4) for E_F and using (3),

    E_F = γ n^(2/3) + kT ln[exp(n/(DkT)) − 1].    (5)

Next we connect E_F to the gate. The barrier contains no charge, so its field F_b is uniform. At the interface Gauss's law reads ε_s F_s − ε_b F_b = qσ, and with (1)

    F_b = q(n − σ)/ε_b.    (6)

The band edge on the barrier side of the interface lies at ΔE_c. At the gate it lies at ΔE_c − qF_b d, and the Fermi level of the metal is lower than that by qφ_B:

    E_Fm = ΔE_c + q²(σ − n)d/ε_b − qφ_B.

A positive gate voltage lowers the electron energies in the metal, so qV_G = E_F − E_Fm. Collecting the terms that do not depend on n into an offset voltage V_off, we obtain

    V_G = V_off + qnd/ε_b + E_F(n)/q,    (7)

    V_off = φ_B − ΔE_c/q − qσd/ε_b.

For the given data

    V_off = 1.500 V − 1.000 V − 2.262 V = -1.762 V.

By (5), the right side of (7) increases strictly with n and runs from −∞ as n → 0 to +∞ as n → ∞. Each gate voltage therefore corresponds to one density. With u = n/n_r, equation (7) at the given bias reads

    0.7619 V = (0.09048 V) u + (0.09033 V) u^(2/3) + (0.006635 V) ln[exp(1.804 u) − 1].

Numerical solution gives u = 4.895, that is

    n = 4.89 × 10¹² cm⁻².

Of the 0.762 V by which the gate stands above V_off, the barrier term qnd/ε_b takes 0.443 V, the subband energy E₀/q takes 0.260 V, and the filling (E_F − E₀)/q takes 0.059 V. The field in the well is F_s = 0.852 MV/cm.

(c) The small-signal capacitance

The polarisation charges are fixed, so a change of the gate charge per area is ε_b dF_b, which by (6) equals q dn. By P4 the signal follows the static relation (7). Hence C = q dn/dV_G, and differentiating (7) gives

    1/C = (1/q) dV_G/dn = d/ε_b + (1/q²) dE_F/dn.

The first term of (5) has the derivative (2/3)γ n^(−1/3). For the second term put x = n/(DkT). Then

    d/dn {kT ln(eˣ − 1)} = (1/D) eˣ/(eˣ − 1) = 1/[D(1 − e⁻ˣ)].

The result is

    1/C = d/ε_b + (1/q²) { (2/3) γ n^(−1/3) + 1/[D(1 − exp(−n/(DkT)))] }.    (8)

Both terms in the braces have the unit energy × area. Division by q² turns this into J m²/C² = m²/F, the unit of d/ε_b. Because the inverses add, (8) describes three capacitors in series.

The first is the barrier, with C_b = ε_b/d.

The second comes from the shift of the subband, and it can be expressed through the mean distance ⟨z⟩ of the electrons from the interface. The Hamiltonian depends on the field through the term qF_s z, so the Hellmann–Feynman theorem for the normalised ground state gives ∂E₀/∂F_s = q⟨z⟩. By (2), E₀ is proportional to F_s^(2/3), and therefore

    ⟨z⟩ = 2E₀/(3qF_s).

Since dF_s/dn = q/ε_s, the second term of (8) becomes

    1/C_s = (1/q²) dE₀/dn = ⟨z⟩/ε_s.    (9)

In the triangular well the subband shift thus acts as a layer of GaN of thickness ⟨z⟩ in series with the barrier.

The third is the quantum capacitance, which comes from the finite density of states:

    C_Q = q²D f₀,    f₀ = 1 − exp(−n/(DkT)).    (10)

By (4), eˣ = 1 + exp[(E_F − E₀)/kT], so f₀ = 1/{1 + exp[(E₀ − E_F)/kT]}. This is the occupation probability of a state at the subband bottom. At fixed n and fixed model parameters, the temperature enters (8) through f₀ alone.

(d) Values at the given bias

From part (b), E₀ = 0.260 eV and qF_s = 0.0852 eV/nm, so ⟨z⟩ = 2.04 nm. The ratio x = n/(DkT) is 8.83, which makes f₀ smaller than 1 by e⁻ˣ = 1.5 × 10⁻⁴. With q²D = 13.4 µF/cm², the three terms are

    barrier: d/ε_b = 5 nm/(10 ε₀) = 0.5647 cm²/µF
    subband shift: ⟨z⟩/ε_s = 2.04 nm/(10.4 ε₀) = 0.2214 cm²/µF
    density of states: 1/(q²D f₀) = 0.0747 cm²/µF

Their sum is 1/C = 0.8608 cm²/µF, to which they contribute 65.6 %, 25.7 % and 8.7 %. Therefore

    C = 1.16 µF/cm²,    CL² = 116 pF.

The barrier alone would give C_b = 1.77 µF/cm², or 177 pF. The two channel terms lower the capacitance by 34.4 %, and the subband term is 3.0 times the density-of-states term.

The differentiation can be checked directly. Solving (7) at gate voltages 10 mV above and below the bias gives densities that differ by Δn = 1.450 × 10¹¹ cm⁻². The quotient qΔn/ΔV_G is 1.162 µF/cm², against 1.162 µF/cm² from (8).

The parallel-plate formula with the permittivity of the barrier assigns to C the apparent thickness

    d_app = ε_b/C = d + d_s + d_Q,    d_s = (ε_b/ε_s)⟨z⟩,    d_Q = ε_b/C_Q.    (11)

In numbers,

    d_app = 5.00 nm + 1.96 nm + 0.66 nm = 7.62 nm.

Reading this as the barrier thickness would overestimate d by 52 %. Neither d_s nor d_Q contains d. At the same sheet density, halving the barrier therefore raises C by a factor of 1.49, while C_b doubles.

The capacitance C is a derivative and differs from the quotient qn/(V_G − V_off), which here is 1.03 µF/cm². For e⁻ˣ ≪ 1, equation (5) becomes E_F = E₀ + n/D, and (7) gives

    (V_G − V_off)/(qn) = d/ε_b + E₀/(q²n) + 1/(q²D).

Equation (8) in the same limit has (2/3)E₀/(q²n) as its middle term. The two inverse capacitances thus differ by E₀/(3q²n) = 0.111 cm²/µF.

(e) Dependence on density, and the second subband

Taking n as the independent variable removes the need to solve an equation: (7) gives V_G, and (11) gives C.

To test P3, we estimate the density n₁ that the second level of the well would hold at the Fermi level (5). It follows from (4) with E₁ in place of E₀, where by (2)

    E₁ − E₀ = (a₁/a₀ − 1)E₀ = 0.748 E₀.

Using ln(1 + y) < y for y > 0, together with exp[(E_F − E₀)/kT] = eˣ − 1, we find the bound

    n₁/n < r,    r = [(eˣ − 1)/x] exp[−(E₁ − E₀)/kT].    (12)

The table lists these quantities for four densities.

    n (cm⁻²) | V_G (V) | f₀ | d_s (nm) | d_Q (nm) | C (µF/cm²) | r
    5.0 × 10¹¹ | -1.657 | 0.594 | 4.19 | 1.11 | 0.859 | 0.0026
    1.0 × 10¹² | -1.570 | 0.835 | 3.33 | 0.79 | 0.971 | 1.1 × 10⁻⁴
    3.0 × 10¹² | -1.267 | 0.996 | 2.31 | 0.66 | 1.111 | 2.6 × 10⁻⁸
    1.0 × 10¹³ | -0.318 | 1.000 | 1.54 | 0.66 | 1.229 | 1.1 × 10⁻¹⁴

In every row the second level would hold less than 1 % of the electrons, and at the bias of part (b) the bound is r = 1.4 × 10⁻¹⁰. Premise P3 is therefore consistent with the triangular well of P2 at these densities.

The capacitance rises with n for two reasons. The length d_s falls as n^(−1/3), because a stronger field presses the electrons closer to the interface. The length d_Q falls towards ε_b/(q²D) = 0.66 nm as the states at the subband bottom fill. In the first row, where n is below DkT, the incomplete filling makes d_Q larger than this limit by a factor of 1.68. There d_s and d_Q together exceed d, so C is less than half of C_b. In all four rows the subband shift contributes more to 1/C than the finite density of states does.

Finally, d_s is positive and f₀ is less than 1 at any finite density. Equation (8) therefore bounds the capacitance of the model at every gate voltage:

    C < 1/[d/ε_b + 1/(q²D)] = 1.56 µF/cm²,

which is 88.3 % of the barrier capacitance.